# ROHF as Constrained UHF: Deriving the Core-Virtual Fock Correction, part 1

(Sections cited here and not found follow in the second part.)

A code that has a working unrestricted Hartree–Fock (UHF) solver and needs a spin-pure high-spin determinant can add a restricted open-shell (ROHF) solver with its own effective Fock operator, or change the two UHF Fock matrices so that the self-consistent solutions of the existing solver are ROHF determinants. The second choice is the constrained UHF (CUHF) method of Tsuchimochi and Scuseria: in the natural-orbital basis, the core-virtual block of each spin Fock matrix is replaced by the spin average and every other block is left as it is. The modified equations are equivalent to ROHF if every ROHF stationary point solves them and they have no other solutions. The first statement holds without conditions; the second needs two conditions, given in sections 2 and 6. Whether the iteration reaches a given solution is a separate question, which this equivalence does not settle (section 9).

## 1. Energy in charge and spin variables

Atomic units, real orbitals and an orthonormal spatial basis are used. Norms are Frobenius norms and $A\cdot B=\sum_{pq}A_{pq}B_{pq}$. The determinant has $N_\alpha\ge N_\beta$, $N_s=N_\alpha-N_\beta$, $S_z=N_s/2$. The spin density matrices $\gamma^\alpha,\gamma^\beta$ are symmetric projectors onto the occupied orbitals. Define

$$P=\tfrac12(\gamma^\alpha+\gamma^\beta),\quad M=\tfrac12(\gamma^\alpha-\gamma^\beta),$$
$$J[D]_{pq}=\sum_{rs}(pq|rs)D_{rs},\quad K[D]_{pq}=\sum_{rs}(pr|qs)D_{rs}.$$

With $\gamma=\gamma^\alpha+\gamma^\beta$ the determinant energy is

$$E=h\cdot\gamma+\tfrac12\gamma\cdot J[\gamma]-\tfrac12\sum_\sigma\gamma^\sigma\cdot K[\gamma^\sigma]+E_{\rm nuc}.$$

The integral symmetries give $A\cdot J[B]=B\cdot J[A]$ and $A\cdot K[B]=B\cdot K[A]$, so the factors $\tfrac12$ cancel on differentiation: $dE=\sum_\sigma F^\sigma\cdot d\gamma^\sigma$ with $F^\sigma=h+J[\gamma]-K[\gamma^\sigma]$. Insert $\gamma=2P$ and $\gamma^{\alpha,\beta}=P\pm M$. The cross terms $\pm2P\cdot K[M]$ cancel between the spins, which leaves

$$E=2h\cdot P+2P\cdot J[P]-P\cdot K[P]-M\cdot K[M]+E_{\rm nuc},\tag{1}$$
$$F^\alpha=F-\Delta,\quad F^\beta=F+\Delta,\quad F=h+2J[P]-K[P],\quad\Delta=K[M].\tag{2}$$

So $F=\tfrac12(F^\alpha+F^\beta)$ and $\Delta=\tfrac12(F^\beta-F^\alpha)$ come from the UHF matrices with no further integrals.

## 2. Natural orbitals of a UHF determinant

Let $C^\alpha,C^\beta$ hold the occupied orbitals as columns, and take the singular value decomposition of the $N_\alpha\times N_\beta$ overlap $C^{\alpha T}C^\beta$. Rotating each occupied set by its singular vectors leaves the projectors unchanged and gives the corresponding orbitals: $a_k^Tb_l=s_k\delta_{kl}$ with $0\le s_k\le1$ for $k,l\le N_\beta$, and $N_s$ further $\alpha$ orbitals $o_t$ orthogonal to every $b_l$. Set $s_k=\cos2\theta_k$, $0\le\theta_k\le\pi/4$. Since $|a_k\pm b_k|^2=2\pm2s_k$ equals $4\cos^2\theta_k$ or $4\sin^2\theta_k$, and $(a_k+b_k)^T(a_k-b_k)=0$, there are orthonormal $c_k,v_k$ with

$$a_k=\cos\theta_k\,c_k+\sin\theta_k\,v_k,\qquad b_k=\cos\theta_k\,c_k-\sin\theta_k\,v_k .$$

For $\theta_k=0$ the vector $v_k$ is not needed. Different pairs are orthogonal to each other and to the $o_t$, because all overlaps among the $a$, $b$, $o$ involved vanish. Adding and subtracting $a_ka_k^T$ and $b_kb_k^T$ gives

$$P=\sum_k\left[n_k\,c_kc_k^T+(1-n_k)\,v_kv_k^T\right]+\tfrac12\sum_t o_to_t^T,\quad n_k=\cos^2\theta_k=\tfrac12(1+s_k),\tag{3}$$
$$M=\sum_k\sqrt{n_k(1-n_k)}\,\left(c_kv_k^T+v_kc_k^T\right)+\tfrac12\sum_t o_to_t^T.\tag{4}$$

These vectors, completed by the null space of $P$, are the natural orbitals (NOs). Condition A is that every $s_k>0$. Then $n_k>\tfrac12>1-n_k$, and ordering the eigenvalues of $P$ downward defines three subspaces without ambiguity: the first $N_\beta$ NOs span the core ($c$), the next $N_s$ the open space ($o$), the rest the virtual space ($v$), with projectors $Q_c,Q_o,Q_v$. Equation (4) then says

$$M_{cc}=M_{co}=M_{ov}=M_{vv}=0,\quad M_{oo}=\tfrac12\mathbb 1,\quad\|M_{cv}\|^2=\sum_kn_k(1-n_k).\tag{5}$$

The link to spin comes from $\hat S^2=\hat S_-\hat S_++\hat S_z(\hat S_z+1)$, which gives $\langle\hat S^2\rangle=S_z(S_z+1)+\delta$ with $\delta=\|\hat S_+\Phi\|^2$. The operator $\hat S_+$ produces one determinant per $\beta$ orbital, with $b_k$ moved to spin $\alpha$. By the Pauli principle the part of $b_k$ inside the occupied $\alpha$ space drops out and $(1-\gamma^\alpha)b_k$ remains, of squared norm $1-s_k^2$. Terms with different $k$ lack different $\beta$ orbitals and are orthogonal. With $1-s_k^2=\sin^22\theta_k=4n_k(1-n_k)$,

$$\delta=N_\beta-\gamma^\alpha\cdot\gamma^\beta=4\sum_kn_k(1-n_k)=4\|M_{cv}\|^2.\tag{6}$$

Equations (3), (5) and (6) were tested on a random determinant with 7 orbitals, 4 $\alpha$ and 2 $\beta$ electrons, by applying $\hat S_+$ to the full expansion in basis determinants: the occupations are 0.9703 and 0.8414 with partners 0.0297 and 0.1586, two values 0.5000 and one zero, and both routes give $\delta=0.649036$.

A high-spin ROHF determinant has $b_k=a_k$ for all $k$, that is $\gamma^\beta=Q_c$, $\gamma^\alpha=Q_c+Q_o$, $M=\tfrac12Q_o$. Under condition A, which the core-virtual partition requires, (6) shows that this form, $\delta=0$, $M_{cv}=0$ and the occupation pattern "1 for $N_\beta$ NOs, $\tfrac12$ for $N_s$ NOs, 0 for the rest" are equivalent. The count matters. Occupations drawn from $\{1,\tfrac12,0\}$ are not enough, because a pair with $s_k=0$ also contributes $\tfrac12,\tfrac12$. With $\alpha$ electrons in orbitals 1, 2 and $\beta$ electrons in orbitals 1, 3 the occupations are 1.00, 0.50, 0.50, although $N_s=0$, and $\delta=1.00$. Condition A fails here, and with it the test $M_{cv}=0$: taking orbitals 1, 2 as core and orbital 3 as virtual gives $M={\rm diag}(0,\tfrac12,-\tfrac12)$, whose $cv$ block vanishes.

## 3. Stationarity conditions of UHF and ROHF

Let $\gamma^\sigma\to e^{\kappa^\sigma}\gamma^\sigma e^{-\kappa^\sigma}$ with antisymmetric $\kappa^\sigma$, so $d\gamma^\sigma=[\kappa^\sigma,\gamma^\sigma]$. In a basis of occupied ($p$) and empty ($q$) orbitals of spin $\sigma$, $d\gamma_{qp}=d\gamma_{pq}=\kappa_{qp}$, and the occupied-occupied and empty-empty blocks vanish. Each pair appears twice in the trace:

$$dE=2\sum_\sigma\sum_{q\,{\rm empty}}\sum_{p\,{\rm occ}}F^\sigma_{qp}\kappa^\sigma_{qp}.\tag{7}$$

UHF varies both $\kappa^\sigma$ freely, so the occupied-empty block of each $F^\sigma$ vanishes, which is $[F^\sigma,\gamma^\sigma]=0$. At a determinant of ROHF form the active parameters are $x_{vc},x_{vo}$ for $\alpha$ and $y_{vc},y_{oc}$ for $\beta$. ROHF applies one $\kappa$ to both spins. Its $oc$ block mixes two occupied $\alpha$ spaces and acts on $\beta$ alone at first order, its $vo$ block acts on $\alpha$ alone, and its $vc$ block sets $x_{vc}=y_{vc}$. From (7),

$$dE=4F_{vc}\cdot\kappa_{vc}+2F^\beta_{oc}\cdot\kappa_{oc}+2F^\alpha_{vo}\cdot\kappa_{vo}.$$

The three slopes were tested by finite differences at a non-stationary restricted determinant. The ROHF conditions are

$$F_{vc}=0,\qquad F^\beta_{oc}=0,\qquad F^\alpha_{vo}=0.\tag{8}$$

The one family of UHF directions missing from ROHF is $x_{vc}-y_{vc}$, and its first-order effect is $dM_{vc}=\tfrac12(x_{vc}-y_{vc})$.

## 4. The Lagrangian and the moving natural orbitals

The constraint is $Q_cMQ_v=0$. With a fixed matrix $\Lambda$ of multipliers and $\lambda=Q_c\Lambda Q_v+Q_v\Lambda^TQ_c$,

$$L=E+\lambda\cdot(\gamma^\alpha-\gamma^\beta)=E+2\lambda\cdot M=E+4\Lambda\cdot(Q_cMQ_v).\tag{9}$$

The projectors depend on $P$, so the constraint is not linear in the densities:

$$d(Q_cMQ_v)=dQ_c\,MQ_v+Q_c\,dM\,Q_v+Q_cM\,dQ_v.$$

The projectors are differentiable near an ROHF determinant because the eigenvalues 1, $\tfrac12$, 0 of $P$ are separated. On the constraint surface $M=\tfrac12Q_o$, so $MQ_v=0$ and $Q_cM=0$, and the first and third terms vanish. There $dL=dE+\lambda\cdot(d\gamma^\alpha-d\gamma^\beta)$ with $\lambda$ frozen, and the effective Fock matrices are

$$\tilde F^\alpha=F^\alpha+\lambda,\qquad\tilde F^\beta=F^\beta-\lambda.$$

The linearized constraint $\tfrac12(x_{vc}-y_{vc})=0$ has one independent equation per core-virtual pair and removes the directions missing from ROHF and no others, so finite multipliers exist and are unique. Off the surface $MQ_v$ and $Q_cM$ contain $M_{cv}\neq0$ and the extra terms are nonzero matrices, but they have no core-virtual block. Differentiating $Q^2=Q$ gives $Q_c\,dQ_c\,Q_c=0$ and $Q_v\,dQ_v\,Q_v=0$, so by (5) $dQ_c\,MQ_v$ has only $ov$ and $vv$ blocks and $Q_cM\,dQ_v$ only $cc$ and $co$ blocks. They contribute to $dL$ only through the blocks of $\Lambda$ other than $cv$. For triplet CH₂ (section 9) the absolute difference between the finite-difference slope of the constraint term and its frozen-projector value, summed over three random unit directions and random $\Lambda$ with all blocks filled, is $2\times10^{-9}$ at the ROHF point and $4.3\times10^{-2}$ at the UHF point. For a $\Lambda$ that is purely core-virtual at the point in question the extra terms drop out, so under condition A $\tilde F^\sigma$ is the gradient of $L$ at fixed $\Lambda$ off the surface as well. The multiplier defined in section 5 is of this kind, but it is redefined at every pair of densities, so each iteration refers to a different $L$.

## 5. The multipliers and the CUHF matrices

Apply (7) to $L$ with all four parameter blocks free. Since $\lambda$ has $cv$ and $vc$ blocks alone,

$$F^\alpha_{vc}+\lambda_{vc}=0,\quad F^\beta_{vc}-\lambda_{vc}=0,\quad F^\alpha_{vo}=0,\quad F^\beta_{oc}=0.$$

Half the sum of the first two is $F_{vc}=0$, which completes (8). Half their difference fixes the multiplier,

$$\lambda_{vc}=\tfrac12(F^\beta-F^\alpha)_{vc}=\Delta_{vc}.\tag{10}$$

CUHF uses (10) as the definition of $\lambda$ at any pair of densities obeying condition A:

$$\lambda=Q_c\Delta Q_v+Q_v\Delta Q_c,\qquad\tilde F^{\alpha,\beta}=F\mp\tilde\Delta,\qquad\tilde\Delta=\Delta-\lambda.\tag{11}$$

Thus $\tilde\Delta$ is $\Delta$ with its $cv$ and $vc$ blocks deleted, and $\tilde F^\alpha_{cv}=\tilde F^\beta_{cv}=F_{cv}$. If (8) holds at an ROHF determinant, the occupied-empty blocks of $\tilde F^\alpha$, namely $F_{vc}$ and $F^\alpha_{vo}$, and those of $\tilde F^\beta$, namely $F_{vc}$ and $F^\beta_{oc}$, all vanish, so $[\tilde F^\sigma,\gamma^\sigma]=0$. Every ROHF stationary point solves the CUHF equations.

The $co$ and $ov$ blocks of $\Delta$ must stay. Deleting $\Delta_{oc}$ would replace $F^\beta_{oc}=0$ by $F_{oc}=0$, whereas (8) requires $F_{oc}=-\Delta_{oc}$; in the same way (8) requires $F_{vo}=+\Delta_{vo}$.

At a solution $M=\tfrac12Q_o$, and for core $i$, virtual $a$ and open $t$,

$$\lambda_{ia}=\tfrac12\sum_t(it|at).$$

Two limits follow. For $N_s=0$ the sum is empty, $\Delta=\lambda=0$, and (8) reduces to closed-shell RHF, which is itself UHF-stationary. For $N_\beta=0$ there is no core, $\delta=0$ for any orbitals, and UHF, CUHF and ROHF coincide.

Every ROHF stationary point has now been shown to solve the CUHF equations, with the multiplier given by the core-virtual block of $\Delta$. It remains to find when these equations have no other solutions, which takes a second condition besides condition A, and to examine the multiplier, the orbital energies and a worked example.

Numbers in the example were calculated in double precision.
